# Effective series resistance of a gate finger: R/3 and R/12: a program that tests the result

```python
# RESULT UNDER TEST: a uniform gate finger with end-to-end resistance R and
# total shunt admittance Y has, for |R Y| << 1, the input impedance
#   1/Y + R/3  (fed at one end, other end open)
#   1/Y + R/12 (both ends driven by the same voltage).
# Symbols: C gate capacitance, theta = omega R C, L line inductance,
# Ri local charging resistance, gm transconductance, Ls source inductance,
# u = position along the finger divided by its length.
# The independent road is a discrete ladder solved by nodal analysis.
import numpy as np
import sympy as sp
from scipy.constants import mu_0
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import jv

N = 400  # ladder cells; discretization error is of order R/(6 N^2)


def make_links(total, profile=lambda u: np.ones_like(u)):
    """Series impedances between cell centres, with half links at both ends."""
    position = np.arange(N + 1) / N
    position[0], position[-1] = 0.25 / N, 1 - 0.25 / N
    weight = np.full(N + 1, 1.0 / N)
    weight[0] = weight[-1] = 0.5 / N
    return total * weight * profile(position)


def ladder(links, shunt, both, gm_local=0.0, source_z=0.0):
    """Return input impedance, mean gate-source voltage, link currents/input."""
    g = 1 / links.astype(complex)
    if not both:
        g[-1] = 0
    m = np.zeros((N + 1, N + 1), dtype=complex)
    i = np.arange(N)
    m[i, i] = g[:-1] + g[1:] + shunt / N
    m[i[:-1], i[1:]] = -g[1:-1]
    m[i[1:], i[:-1]] = -g[1:-1]
    m[:N, N] = -shunt / N
    m[N, :N] = -source_z * (shunt + gm_local) / N
    m[N, N] = 1 + source_z * (shunt + gm_local)
    rhs = np.zeros(N + 1, dtype=complex)
    rhs[0] += g[0]
    rhs[N - 1] += g[-1]
    v = np.linalg.solve(m, rhs)
    mean_control = np.mean(v[:N] - v[N])
    current = shunt * mean_control
    padded = np.concatenate(([1], v[:N], [1]))
    return 1 / current, mean_control, g * (padded[:-1] - padded[1:]) / current


def closed_form(series, shunt, both):
    gamma = np.sqrt(complex(series * shunt))
    if both:
        return series / (2 * gamma * np.tanh(gamma / 2))
    return series / (gamma * np.tanh(gamma))


# Rough typical parameters of a GaN transistor finger, SI units.
# temp_coeff suits nearly pure gold; for a gold film with the rho used here it
# is nearer 0.0028 per kelvin, which makes the hot resistances somewhat lower.
length = 100e-6
head_width, head_height, rho = 0.5e-6, 0.4e-6, 3.0e-8
c_per_m, gm_per_m, ri_times_m = 1.2e-9, 400.0, 0.5e-3
l_per_m, Ls, freq = 0.5e-6, 5e-12, 30e9
temp_coeff, temp_rise, centre_rise = 0.0034, 125.0, 40.0
R = rho * length / (head_width * head_height)
C, gm, L = c_per_m * length, gm_per_m * length, l_per_m * length
Ri = ri_times_m / length
omega = 2 * np.pi * freq
theta = omega * R * C
feeds = {"one end": False, "both ends": True}
fraction = {"one end": 1 / 3, "both ends": 1 / 12}
weights = {"one end": lambda u: 1 - u, "both ends": lambda u: 0.5 - u}

# Power series of coth: all derivatives through order 8 must vanish at zero
x = sp.symbols("x")
poly = 1 + x**2 / 3 - x**4 / 45 + 2 * x**6 / 945
residual = sp.sinh(x) * poly - x * sp.cosh(x)
assert all(sp.diff(residual, x, k).subs(x, 0) == 0 for k in range(9))

# Low-frequency resistance, current profile, heat integral and mean voltage
small = 0.01
y_small = 1j * small / R
low_result = {}
for name, both in feeds.items():
    z, mean_v, currents = ladder(make_links(R), y_small, both)
    low_result[name] = (z - 1 / y_small).real
    assert abs(low_result[name] / (R * fraction[name]) - 1) < 1e-4
    heat = quad(lambda u: weights[name](u)**2, 0, 1)[0]
    assert abs(low_result[name] / (R * heat) - 1) < 1e-4
    u_link = np.arange(N + 1) / N
    assert np.max(abs(currents - weights[name](u_link))) < 2e-3
    lumped_v = 1 / (1 + y_small * R * fraction[name])
    assert abs(mean_v - lumped_v) < 1e-5

# First frequency correction for a purely capacitive finger
for name, both in feeds.items():
    trial = 2.0 if both else 0.5
    z = ladder(make_links(R), 1j * trial / R, both)[0]
    scale, local = (R / 4, trial / 4) if both else (R, trial)
    drop = R * fraction[name] - z.real
    assert abs(drop / (scale * 2 * local**2 / 945) - 1) < 0.02

# Charging resistance stays in series with the same R/3 or R/12
w_low = omega / 30
y_low = 1j * w_low * C / (1 + 1j * w_low * C * Ri)
for name, both in feeds.items():
    z = ladder(make_links(R), y_low, both)[0]
    assert abs((z.real - Ri) / (R * fraction[name]) - 1) < 1e-4

# Exact impedances at the example frequency, with and without other elements
y_cap = 1j * omega * C
y_full = y_cap / (1 + y_cap * Ri)
series_full = R + 1j * omega * L
pure, with_l, complete, mean_example = {}, {}, {}, {}
for name, both in feeds.items():
    z, mean_example[name], _ = ladder(make_links(R), y_cap, both)
    assert abs(z - closed_form(R, y_cap, both)) < 1e-3
    pure[name] = z.real
    z = ladder(make_links(series_full), y_cap, both)[0]
    assert abs(z - closed_form(series_full, y_cap, both)) < 1e-3
    with_l[name] = z.real
    z = ladder(make_links(series_full), y_full, both,
               gm * y_full / y_cap, 1j * omega * Ls)[0]
    added = z - closed_form(series_full, y_full, both)
    assert abs(added - (1j * omega * Ls + gm * Ls / C)) < 1e-3
    complete[name] = z.real

# Leading effect of line inductance, tested at one third of the frequency
w3 = omega / 3
z_l = ladder(make_links(R + 1j * w3 * L), 1j * w3 * C, False)[0]
z_0 = ladder(make_links(R), 1j * w3 * C, False)[0]
relative_rise = (z_l.real - z_0.real) / (R / 3)
assert abs(relative_rise / (2 * w3**2 * L * C / 15) - 1) < 0.01

# Hotter centre: local resistivity weights the heat integral
eps = temp_coeff * centre_rise / (1 + temp_coeff * temp_rise)


def hot_profile(u):
    return 1 + eps * 4 * u * (1 - u)


R_hot_ends = R * (1 + temp_coeff * temp_rise)
profile_mean = quad(hot_profile, 0, 1)[0]
R_hot = R_hot_ends * profile_mean
hot_fraction = {}
for name, both in feeds.items():
    heat = quad(lambda u: hot_profile(u) * weights[name](u)**2, 0, 1)[0]
    hot_fraction[name] = heat / profile_mean
    y_hot = 1j * small / R_hot
    z = ladder(make_links(R_hot_ends, hot_profile), y_hot, both)[0]
    assert abs(z.real / (R_hot * hot_fraction[name]) - 1) < 1e-4

# Skin effect in a round wire with the same cross-sectional area
skin_depth = np.sqrt(2 * rho / (omega * mu_0))
radius = np.sqrt(head_width * head_height / np.pi)
ka = (1 - 1j) * radius / skin_depth
skin_ratio = (ka * jv(0, ka) / (2 * jv(1, ka))).real
assert abs(skin_ratio - 1 - (radius / skin_depth)**4 / 48) < 1e-4

# Value of theta at which the real part has fallen by ten per cent in a
# finger with R and C only; line inductance can make it rise well before that
limit = {}
for name, both in feeds.items():
    limit[name] = brentq(
        lambda t: closed_form(1.0, 1j * t, both).real - 0.9 * fraction[name],
        0.1, 60.0 if both else 10.0)

print(f"finger length: {length*1e6:.0f} um")
print(f"gate head: {head_width*1e6:.1f} um x {head_height*1e6:.1f} um")
print(f"metal resistivity: {rho*1e8:.1f} uOhm cm")
print(f"resistance per length: {R/length*1e-3:.0f} Ohm/mm")
print(f"end-to-end resistance R: {R:.2f} Ohm")
print(f"capacitance per length: {c_per_m*1e9:.1f} pF/mm")
print(f"gate capacitance C: {C*1e12:.3f} pF")
print(f"frequency: {freq*1e-9:.0f} GHz")
print(f"omega R C: {theta:.4f} (dimensionless)")
print(f"capacitive reactance 1/(omega C): {1/(omega*C):.2f} Ohm")
print(f"low-frequency ladder test at omega R C: {small:.2f}")
for name in feeds:
    print(f"[{name}] formula resistance: {R*fraction[name]:.4f} Ohm")
    print(f"[{name}] low-frequency ladder: {low_result[name]:.4f} Ohm")
    print(f"[{name}] ladder at example frequency: {pure[name]:.4f} Ohm")
    print(f"[{name}] |mean gate voltage/V0|: {abs(mean_example[name]):.4f}")
    print(f"[{name}] mean-voltage phase: "
          f"{np.degrees(np.angle(mean_example[name])):.2f} deg")
    print(f"[{name}] omega R C for 10% fall (no L or Ri): {limit[name]:.2f}")
print(f"line inductance L: {L*1e12:.0f} pH")
print(f"omega L: {omega*L:.2f} Ohm")
for name in feeds:
    print(f"[{name}] real part with L: {with_l[name]:.4f} Ohm")
    print(f"[{name}] change due to L: "
          f"{100*(with_l[name]/pure[name]-1):.2f} %")
print(f"skin depth: {skin_depth*1e6:.3f} um")
print(f"equal-area wire radius: {radius*1e6:.3f} um")
print(f"skin-effect rise of R: {100*(skin_ratio-1):.2f} %")
print(f"temperature coefficient: {temp_coeff:.4f} 1/K")
print(f"metal temperature rise at finger ends: {temp_rise:.0f} K")
print(f"extra rise at finger centre: {centre_rise:.0f} K")
print(f"hot end-to-end resistance: {R_hot:.2f} Ohm")
for name in feeds:
    print(f"[{name}] hot effective fraction of R: {hot_fraction[name]:.4f}")
    print(f"[{name}] hot effective resistance: "
          f"{R_hot*hot_fraction[name]:.3f} Ohm")
print(f"charging resistance Ri: {Ri:.2f} Ohm")
print(f"transconductance gm: {gm*1e3:.0f} mS")
print(f"source inductance Ls: {Ls*1e12:.0f} pH")
print(f"source-feedback resistance gm Ls/C: {gm*Ls/C:.3f} Ohm")
for name in feeds:
    simple_sum = R * fraction[name] + Ri + gm * Ls / C
    print(f"[{name}] sum of simple resistances: {simple_sum:.3f} Ohm")
    print(f"[{name}] complete ladder real part: {complete[name]:.3f} Ohm")
print("PASS")
```

Running it gives:

```
finger length: 100 um
gate head: 0.5 um x 0.4 um
metal resistivity: 3.0 uOhm cm
resistance per length: 150 Ohm/mm
end-to-end resistance R: 15.00 Ohm
capacitance per length: 1.2 pF/mm
gate capacitance C: 0.120 pF
frequency: 30 GHz
omega R C: 0.3393 (dimensionless)
capacitive reactance 1/(omega C): 44.21 Ohm
low-frequency ladder test at omega R C: 0.01
[one end] formula resistance: 5.0000 Ohm
[one end] low-frequency ladder: 5.0000 Ohm
[one end] ladder at example frequency: 4.9964 Ohm
[one end] |mean gate voltage/V0|: 0.9912
[one end] mean-voltage phase: -6.43 deg
[one end] omega R C for 10% fall (no L or Ri): 4.33
[both ends] formula resistance: 1.2500 Ohm
[both ends] low-frequency ladder: 1.2500 Ohm
[both ends] ladder at example frequency: 1.2500 Ohm
[both ends] |mean gate voltage/V0|: 0.9994
[both ends] mean-voltage phase: -1.62 deg
[both ends] omega R C for 10% fall (no L or Ri): 17.31
line inductance L: 50 pH
omega L: 9.42 Ohm
[one end] real part with L: 5.1426 Ohm
[one end] change due to L: 2.93 %
[both ends] real part with L: 1.2589 Ohm
[both ends] change due to L: 0.72 %
skin depth: 0.503 um
equal-area wire radius: 0.252 um
skin-effect rise of R: 0.13 %
temperature coefficient: 0.0034 1/K
metal temperature rise at finger ends: 125 K
extra rise at finger centre: 40 K
hot end-to-end resistance: 22.73 Ohm
[one end] hot effective fraction of R: 0.3313
[one end] hot effective resistance: 7.533 Ohm
[both ends] hot effective fraction of R: 0.0813
[both ends] hot effective resistance: 1.849 Ohm
charging resistance Ri: 5.00 Ohm
transconductance gm: 40 mS
source inductance Ls: 5 pH
source-feedback resistance gm Ls/C: 1.667 Ohm
[one end] sum of simple resistances: 11.667 Ohm
[one end] complete ladder real part: 11.798 Ohm
[both ends] sum of simple resistances: 7.917 Ohm
[both ends] complete ladder real part: 7.925 Ohm
PASS
```
